# Full-Depletion Gate-Voltage Shift from Uniform Added Donors in Thin Films: verification in Python

```python
"""Result under test: extra uniform donor charge dN in a thin n-type film shifts
the full-depletion gate voltage by
    dV = -q dN d/Ci - q dN d^2/(2 eps_s),
d = film thickness, Ci = insulator capacitance per area, eps_s = film permittivity.
Full depletion: electron density at the back surface equals a fixed small n_c.
There is no back-surface charge, and all donors are taken as fully ionized.
phi = (E_F - E_C)/q; x = 0 at the insulator.
The reference side is a nonlinear Poisson solution with an explicit insulator.
All internal quantities are in SI units; potentials are in volts.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import logsumexp

q, kB, hbar = const.e, const.k, const.hbar
nm, per_cm3, per_cm2 = 1e-9, 1e6, 1e4

# Round model parameters
film_d, ins_t = 40 * nm, 100 * nm
eps_film, eps_ins = 10 * const.epsilon_0, 3.9 * const.epsilon_0
N_before, N_added = 1e17 * per_cm3, 2e17 * per_cm3
N_after = N_before + N_added
n_crit = 1e14 * per_cm3
n_tiny = 1e11 * per_cm3          # makes electron charge negligible in tests
mass_ratio, temp, work_offset = 0.35, 300.0, 0.5
mass = mass_ratio * const.m_e
Ci = eps_ins / ins_t
INS_CELLS = 20


def thermal_voltage(T):
    return kB * T / q


def band_density(T):
    return 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5


def volumes(d, cells):
    v = np.full(cells + 1, d / cells)
    v[[0, -1]] /= 2
    return v


def film_potential(VG, d, donors, T=temp, cells=200, back=0.0, deep=0.0,
                   deep_ref=0.0):
    """Newton solution of Poisson's equation; gate potential fixed."""
    vt, nc = thermal_voltage(T), band_density(T)
    link = np.r_[np.full(INS_CELLS, eps_ins * INS_CELLS / ins_t),
                 np.full(cells, eps_film * cells / d)]
    size = len(link)
    vol = np.zeros(size)
    vol[INS_CELLS - 1:] = volumes(d, cells)
    fixed = np.zeros(size)
    fixed[INS_CELLS - 1:] = q * volumes(d, cells) * donors
    fixed[0] += link[0] * (VG - work_offset)
    fixed[-1] += q * back
    diagonal = link + np.r_[link[1:], 0.0]
    bands = np.zeros((3, size))
    bands[0, 1:] = -link[1:]
    bands[2, :-1] = -link[1:]
    phi = np.zeros(size)
    for _ in range(400):
        n = nc * np.exp(phi / vt)
        residual = diagonal * phi - fixed
        residual[1:] -= link[1:] * phi[:-1]
        residual[:-1] -= link[1:] * phi[1:]
        residual += q * vol * (n + deep * (phi - deep_ref))
        bands[1] = diagonal + q * vol * (n / vt + deep)
        step = solve_banded((1, 1), bands, -residual)
        phi = phi + step
        if np.max(np.abs(step)) < 1e-8:
            return phi[INS_CELLS - 1:]
    raise RuntimeError("Poisson iteration did not converge")


def find_voltage(criterion, d, donors, **options):
    return brentq(lambda V: criterion(film_potential(V, d, donors, **options)),
                  -40.0, 2.0, xtol=1e-10)


def critical_phi(n, T=temp):
    return thermal_voltage(T) * np.log(n / band_density(T))


def depletion_voltage(d, donors, n=n_crit, T=temp, **options):
    target = critical_phi(n, T)
    return find_voltage(lambda p: p[-1] - target, d, donors, T=T, **options)


vt, Nc = thermal_voltage(temp), band_density(temp)
linear = -q * N_added * film_d / Ci
quadratic = -q * N_added * film_d**2 / (2 * eps_film)
shift = linear + quadratic
A = q * (film_d / Ci + film_d**2 / (2 * eps_film))

# Main shift, exact identity, and bound on the residual electron contribution
V1 = depletion_voltage(film_d, N_before)
V2 = depletion_voltage(film_d, N_after)
numeric_shift = V2 - V1
x = np.linspace(0, film_d, 201)
electron_terms = []
for V, N in ((V1, N_before), (V2, N_after)):
    n = Nc * np.exp(film_potential(V, film_d, N) / vt)
    E = q * np.sum(volumes(film_d, 200) * n * (1 / Ci + x / eps_film))
    electron_terms.append(E)
    assert abs(V - (work_offset + critical_phi(n_crit) - A * N + E)) < 1e-6
    assert 0 < E < n_crit * A
assert electron_terms[1] < electron_terms[0]
assert -n_crit * A < numeric_shift - shift < 0
fine_shift = (depletion_voltage(film_d, N_after, cells=400)
              - depletion_voltage(film_d, N_before, cells=400))
mesh_change = fine_shift - numeric_shift
assert abs(mesh_change) < 1e-5

# Thickness powers: a cubic fit must find no constant and no cubic part
ratios = np.array([0.25, 0.5, 0.75, 1.0, 1.25, 1.5])
thickness_shifts = np.array([
    depletion_voltage(r * film_d, N_after, n_tiny)
    - depletion_voltage(r * film_d, N_before, n_tiny) for r in ratios])
coef = np.linalg.lstsq(np.vander(ratios, 4, increasing=True),
                       thickness_shifts, rcond=None)[0]
assert np.max(np.abs(coef - [0, linear, quadratic, 0])) < 1e-4
equal_d = 2 * eps_film / Ci
assert abs(film_d * coef[1] / coef[2] / equal_d - 1) < 1e-3

# Nonuniform added charge with the same total, and back-surface sheet charge
V_ref = depletion_voltage(film_d, N_before, n_tiny)
ramp = 2 * N_added * x / film_d
ramp_shift = depletion_voltage(film_d, N_before + ramp, n_tiny) - V_ref
ramp_formula = -q * film_d * quad(
    lambda s: 2 * N_added * s * (1 / Ci + s * film_d / eps_film), 0, 1)[0]
assert abs(ramp_shift - ramp_formula) < 1e-4
back_sheet = 1e11 * per_cm2
back_shift = -q * back_sheet * (1 / Ci + film_d / eps_film)
back_numeric = depletion_voltage(film_d, N_before, n_tiny,
                                 back=back_sheet) - V_ref
assert abs(back_numeric - back_shift) < 1e-4

# Deep acceptor states, constant density per energy, emptied by band bending
deep_g = 5e16 * per_cm3
deep_length = np.sqrt(eps_film / (q * deep_g))
z = film_d / deep_length
deep_shift = -N_added * ((np.cosh(z) - 1) / deep_g
                         + q * deep_length * np.sinh(z) / Ci)
deep_options = dict(deep=deep_g, deep_ref=critical_phi(n_tiny))
deep_numeric = (depletion_voltage(film_d, N_after, n_tiny, **deep_options)
                - depletion_voltage(film_d, N_before, n_tiny, **deep_options))
assert abs(deep_numeric - deep_shift) < 1e-4

# Other criteria: fixed electron sheet density, and depletion edge at depth d
sheet = 1e8 * per_cm2
log_volume = np.log(Nc * volumes(film_d, 200))


def sheet_criterion(p):
    return logsumexp(p / vt + log_volume) - np.log(sheet)


sheet_shift = (find_voltage(sheet_criterion, film_d, N_after)
               - find_voltage(sheet_criterion, film_d, N_before))
sheet_extra = 0.5 * vt * np.log(N_after / N_before)
assert abs(sheet_shift - shift - sheet_extra) < 3e-4


def edge_voltage(N):
    thick, cells = 5 * film_d, 800
    vol = volumes(thick, cells)
    return find_voltage(
        lambda p: np.sum(vol * (N - Nc * np.exp(p / vt))) / (N * film_d) - 1,
        thick, N, cells=cells)


edge_shift = edge_voltage(N_after) - edge_voltage(N_before)
edge_extra = vt * np.log(N_after / N_before)
assert abs(edge_shift - shift - edge_extra) < 3e-4

# Temperature of use
hot = 360.0
hot_shift = (depletion_voltage(film_d, N_after, T=hot)
             - depletion_voltage(film_d, N_before, T=hot))
assert abs(hot_shift - numeric_shift) < n_crit * A


# Degeneracy in the neutral film (affects the depletion-edge criterion)
def reduced_fermi(N):
    def density(eta):
        return 4 / np.sqrt(np.pi) * quad(
            lambda t: t * t / (1 + np.exp(t * t - eta)), 0, 10)[0]
    return brentq(lambda eta: density(eta) - N / Nc, -15, 4)


degeneracy = vt * (reduced_fermi(N_after) - reduced_fermi(N_before)
                   - np.log(N_after / N_before))


# Quantum confinement in the parabolic well at a hard-wall back surface
def confinement(N):
    """Gate-voltage rise needed to keep the classical sheet density."""
    cells = 400
    h = film_d / cells
    s = h * np.arange(1, cells)
    kinetic = hbar**2 / (2 * mass * h**2)
    well = q**2 * N * s**2 / (2 * eps_film)
    levels = eigh_tridiagonal(2 * kinetic + well,
                              np.full(cells - 2, -kinetic),
                              eigvals_only=True)
    quantum = (mass * kB * temp / (np.pi * hbar**2)
               * np.sum(np.exp(-levels / (kB * temp))))
    classical = Nc * quad(lambda u: film_d * np.exp(
        -q * N * (u * film_d)**2 / (2 * eps_film * vt)), 0, 1)[0]
    u = hbar * np.sqrt(q**2 * N / (eps_film * mass)) / (kB * temp)
    half_oscillator = np.exp(-1.5 * u) / (1 - np.exp(-2 * u)) * 2 * u
    result = -vt * np.log(quantum / classical)
    assert abs(result + vt * np.log(half_oscillator)) < 2e-4
    return result


quantum_extra = confinement(N_after) - confinement(N_before)

# At full depletion after stress: ionization, fields, tunnelling, holes
donor_depth = 0.1
phi_c = critical_phi(n_crit)
neutral_fraction = 1 / (1 + 0.5 * np.exp((-donor_depth - phi_c) / vt))
ins_field = q * N_after * film_d / eps_ins
film_field = q * N_after * film_d / eps_film
barrier, tunnel_mass = 3.0, 0.4 * const.m_e
assert ins_field * ins_t > barrier
exit_depth = barrier / ins_field
tunnel_exponent = 2 * exit_depth * quad(
    lambda s: np.sqrt(2 * tunnel_mass * q * barrier * (1 - s)) / hbar, 0, 1)[0]
tunnel_formula = (4 * np.sqrt(2 * tunnel_mass) * (q * barrier)**1.5
                  / (3 * hbar * q * ins_field))
assert abs(tunnel_exponent / tunnel_formula - 1) < 1e-6
front_phi = film_potential(V2, film_d, N_after)[0]
gap = 3.1
valence_distance = gap + front_phi


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Film thickness", film_d / nm, "nm")
show("Insulator thickness", ins_t / nm, "nm")
show("Film relative permittivity", eps_film / const.epsilon_0, "(none)")
show("Insulator relative permittivity", eps_ins / const.epsilon_0, "(none)")
show("Donor charge density before", N_before / per_cm3, "cm^-3")
show("Added donor charge density", N_added / per_cm3, "cm^-3")
show("Back electron density criterion", n_crit / per_cm3, "cm^-3")
show("Electron mass ratio", mass_ratio, "(none)")
show("Temperature", temp, "K")
show("Gate work function minus affinity", work_offset, "eV")
show("Thermal voltage", vt * 1e3, "mV")
show("Band density of states", Nc / per_cm3, "cm^-3")
show("Insulator capacitance", Ci * 1e2, "uF/cm^2")
show("Added charge per area", q * N_added * film_d * 1e2, "uC/cm^2")
show("Linear term", linear, "V", 5)
show("Quadratic term", quadratic, "V", 5)
show("Total shift, formula", shift, "V", 6)
show("Total shift, Poisson", numeric_shift, "V", 6)
show("Full-depletion voltage before", V1, "V", 5)
show("Full-depletion voltage after", V2, "V", 5)
show("Electron term before", electron_terms[0] * 1e3, "mV")
show("Electron term after", electron_terms[1] * 1e3, "mV")
show("Bound on electron term", n_crit * A * 1e3, "mV")
show("Shift change on halving mesh", mesh_change * 1e6, "uV", 2)
for r, s in zip(ratios, thickness_shifts):
    show(f"Poisson shift at {r * film_d / nm:.0f} nm", s, "V", 5)
show("Thickness where terms are equal", equal_d / nm, "nm")
show("Ramp-profile shift, formula", ramp_formula, "V", 5)
show("Ramp-profile shift, Poisson", ramp_shift, "V", 5)
show("Fixed sheet density criterion", sheet / per_cm2, "cm^-2")
show("Fixed-sheet extra, formula", sheet_extra * 1e3, "mV")
show("Fixed-sheet extra, Poisson", (sheet_shift - shift) * 1e3, "mV")
show("Depletion-edge extra, formula", edge_extra * 1e3, "mV")
show("Depletion-edge extra, Poisson", (edge_shift - shift) * 1e3, "mV")
show("Back sheet density tried", back_sheet / per_cm2, "cm^-2")
show("Shift from back sheet", back_shift, "V")
show("Deep-state density tried", deep_g / per_cm3, "cm^-3 eV^-1")
show("Deep-state length", deep_length / nm, "nm")
show("Extra shift from deep states", deep_shift - shift, "V")
show("Higher temperature tried", hot, "K")
show("Shift change when hot", (hot_shift - numeric_shift) * 1e3, "mV", 2)
show("Degeneracy extra, edge criterion", degeneracy * 1e3, "mV", 3)
show("Confinement extra, sheet criterion", quantum_extra * 1e3, "mV", 3)
show("Donor depth tried", donor_depth, "eV")
show("Neutral donor fraction at back", neutral_fraction, "(none)", 2)
show("Insulator field at full depletion, after", ins_field * 1e-8, "MV/cm", 3)
show("Largest film field at full depletion, after", film_field * 1e-8, "MV/cm", 3)
show("Tunnel barrier tried", barrier, "eV")
show("Tunnel mass ratio tried", tunnel_mass / const.m_e, "(none)")
show("Tunnelling exponent", tunnel_exponent, "(none)", 3)
show("Band gap tried", gap, "eV")
show("Front Fermi level above valence band", valence_distance, "eV", 3)
print("all tests passed")
```

Printed output:

```
Film thickness: 40 nm
Insulator thickness: 100 nm
Film relative permittivity: 10 (none)
Insulator relative permittivity: 3.9 (none)
Donor charge density before: 1e+17 cm^-3
Added donor charge density: 2e+17 cm^-3
Back electron density criterion: 1e+14 cm^-3
Electron mass ratio: 0.35 (none)
Temperature: 300 K
Gate work function minus affinity: 0.5 eV
Thermal voltage: 25.85 mV
Band density of states: 5.196e+18 cm^-3
Insulator capacitance: 0.03453 uF/cm^2
Added charge per area: 0.1282 uC/cm^2
Linear term: -3.7118 V
Quadratic term: -0.28952 V
Total shift, formula: -4.00134 V
Total shift, Poisson: -4.00167 V
Full-depletion voltage before: -1.7806 V
Full-depletion voltage after: -5.7823 V
Electron term before: 0.7774 mV
Electron term after: 0.4553 mV
Bound on electron term: 2.001 mV
Shift change on halving mesh: -9.1e-05 uV
Poisson shift at 10 nm: -0.94605 V
Poisson shift at 20 nm: -1.9283 V
Poisson shift at 30 nm: -2.9467 V
Poisson shift at 40 nm: -4.0013 V
Poisson shift at 50 nm: -5.0922 V
Poisson shift at 60 nm: -6.2192 V
Thickness where terms are equal: 512.8 nm
Ramp-profile shift, formula: -4.0979 V
Ramp-profile shift, Poisson: -4.0979 V
Fixed sheet density criterion: 1e+08 cm^-2
Fixed-sheet extra, formula: 14.2 mV
Fixed-sheet extra, Poisson: 14.19 mV
Depletion-edge extra, formula: 28.4 mV
Depletion-edge extra, Poisson: 28.37 mV
Back sheet density tried: 1e+11 cm^-2
Shift from back sheet: -0.5364 V
Deep-state density tried: 5e+16 cm^-3 eV^-1
Deep-state length: 105.1 nm
Extra shift from deep states: -0.09371 V
Higher temperature tried: 360 K
Shift change when hot: -0.028 mV
Degeneracy extra, edge criterion: 0.351 mV
Confinement extra, sheet criterion: 2.78 mV
Donor depth tried: 0.1 eV
Neutral donor fraction at back: 0.0018 (none)
Insulator field at full depletion, after: 0.557 MV/cm
Largest film field at full depletion, after: 0.217 MV/cm
Tunnel barrier tried: 3 eV
Tunnel mass ratio tried: 0.4 (none)
Tunnelling exponent: 403 (none)
Band gap tried: 3.1 eV
Front Fermi level above valence band: 2.39 eV
all tests passed
```
